# Local Cluster Expansions for Vacancies and Hops in a Binary Alloy: verification in Python

```python
"""Local cluster expansion of a vacancy or hop, joined to a binary host expansion.

Result under test, exact for zero or one vacancy:
  E = sum_a V_a s_a + sum_i p_i sum_(a without i) L_a(i) s_a
s = +1, -1, 0 for A, B, vacancy; p = 1 on a vacancy, else 0; s_a = product of s
over cluster a.  V: host coefficients.  L: coefficients of E(vacancy at i) minus
the mean of E(A at i) and E(B at i), constant on orbits of the site point group.
Hop: K = E(activated) - [E(initial) + E(final)]/2.  Its coefficients are constant
on orbits of the group of the unordered bond if that group keeps the activated
position, as it keeps the bond midpoint used here.  Energies come from atomic positions in a periodic
4 x 4 triangular layer with a second-moment many-body model (eV, angstrom).
"""
from itertools import combinations, permutations, product
import numpy as np
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
SIDE, N = 4, 16
SPACING = 2.8
CELL = SPACING * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
SITES = np.array(list(product(range(SIDE), repeat=2)))
IMAGES = SIDE * np.array(list(product(range(-3, 4), repeat=2)))
REP = {"AA": 0.12, "AB": 0.15, "BB": 0.16}      # repulsion strengths, eV
HOP = {"AA": 1.2, "AB": 1.5, "BB": 1.6}         # bonding strengths, eV
P_DECAY, Q_DECAY = 10.0, 2.5
rng = np.random.default_rng(7)


def distances(points):
    diff = points[:, None] - points[None]
    return np.linalg.norm((diff[:, :, None] + IMAGES) @ CELL, axis=-1)


def energy(species, midpoint=None, mover=0):
    """Energies relative to free atoms; midpoint adds one atom off the lattice."""
    species = np.atleast_2d(species)
    points = SITES.astype(float)
    if midpoint is not None:
        points = np.vstack([points, midpoint])
        species = np.column_stack([species, np.full(len(species), mover)])
    r = distances(points)
    r[r < 1e-9] = np.inf
    repulsion = np.exp(-P_DECAY * (r / SPACING - 1)).sum(-1)
    bonding = np.exp(-2 * Q_DECAY * (r / SPACING - 1)).sum(-1)
    is_a, is_b = (species == 1).astype(float), (species == -1).astype(float)
    ra, rb = is_a @ repulsion, is_b @ repulsion
    ba, bb = is_a @ bonding, is_b @ bonding
    e_a = REP["AA"] * ra + REP["AB"] * rb \
        - np.sqrt(HOP["AA"]**2 * ba + HOP["AB"]**2 * bb)
    e_b = REP["AB"] * ra + REP["BB"] * rb \
        - np.sqrt(HOP["AB"]**2 * ba + HOP["BB"]**2 * bb)
    return (is_a * e_a + is_b * e_b).sum(1)


def all_spins(n):
    return 1 - 2 * ((np.arange(2**n)[:, None] >> np.arange(n - 1, -1, -1)) & 1)


def project(values):
    """Averages of values times each cluster product, over all A/B fillings."""
    n = values.size.bit_length() - 1
    c = values.reshape((2,) * n)
    for axis in range(n):
        up, down = np.take(c, 0, axis=axis), np.take(c, 1, axis=axis)
        c = np.stack([(up + down) / 2, (up - down) / 2], axis=axis)
    return c.ravel()


def cluster_products(spins):
    out = np.ones(1)
    for s in spins:
        out = np.kron(out, np.array([1.0, s]))
    return out


def site_index(coords):
    wrapped = np.asarray(coords) % SIDE
    return wrapped[..., 0] * SIDE + wrapped[..., 1]


# Host and vacancy energies for every A/B filling, and their projections.
host_energy = energy(all_spins(N))
host_coef = project(host_energy)
around = all_spins(N - 1)
vac_energy = energy(np.column_stack([np.zeros(len(around), int), around]))
local_energy = vac_energy - host_energy.reshape(2, -1).mean(0)
local_coef = project(local_energy)

# Space group of the cell and its action on clusters (site 0 is the top bit).
metric = CELL @ CELL.T
point_ops = [np.array(m).reshape(2, 2) for m in product((-1, 0, 1), repeat=4)]
point_ops = [m for m in point_ops if np.allclose(m @ metric @ m.T, metric)]
space_ops = [(m, t) for m in point_ops for t in SITES]
perms = [site_index(SITES @ m + t) for m, t in space_ops]
bits = (1 - all_spins(N)) // 2
size = bits.sum(1)
weight = 2.0 ** np.arange(N - 1, -1, -1)
bits_float = bits.astype(float)
moved = [np.rint(bits_float @ weight[p]).astype(np.int32) for p in perms]
site_ops = [k for k, p in enumerate(perms) if p[0] == 0]
bond_ops = [k for k, p in enumerate(perms) if {p[0], p[1]} == {0, 1}]
directed_ops = [k for k in bond_ops if perms[k][0] == 0]
swap = next(k for k in bond_ops if perms[k][0] == 1)
assert (len(space_ops), len(site_ops)) == (192, 12)
assert (len(bond_ops), len(directed_ops)) == (4, 2)
n_local, n_hop = 2**(N - 1), 2**(N - 2)

# Coefficients were never symmetrized: test their invariance.
assert max(np.abs(host_coef[m] - host_coef).max() for m in moved) < 1e-10
assert max(np.abs(local_coef[moved[k][:n_local]] - local_coef).max()
           for k in site_ops) < 1e-10
host_label = np.minimum.reduce(moved)
local_label = np.minimum.reduce([moved[k][:n_local] for k in site_ops])
hop_label = np.minimum.reduce([moved[k][:n_hop] for k in bond_ops])
directed_label = np.minimum.reduce([moved[k][:n_hop] for k in directed_ops])

# One-vacancy ternary orbits under the space group versus local orbits.
canonical = np.full((N, 2**N), 2**30, dtype=np.int32)
for p, m in zip(perms, moved):
    key = (p[:, None] * 2**N + m[None]).astype(np.int32)
    np.minimum(canonical, key, out=canonical)
ternary_counts = np.unique(canonical[bits.T == 0], return_counts=True)[1]
local_counts = np.unique(local_label, return_counts=True)[1]
assert np.array_equal(np.sort(ternary_counts), np.sort(N * local_counts))

# Combined expansion, built from one number per orbit.
host_sym, local_sym = host_coef[host_label], local_coef[local_label]


def linear_ternary(spins):
    total = host_sym @ cluster_products(spins)
    for i in np.flatnonzero(spins == 0):
        seen = spins[site_index(SITES + SITES[i])]
        total += local_sym @ cluster_products(seen[1:])
    return total


error_one = 0.0
for _ in range(30):
    spins = rng.choice([-1, 1], N)
    spins[rng.integers(1, N)] = 0
    error_one = max(error_one, abs(linear_ternary(spins) - energy(spins)[0]))
assert error_one < 1e-9


def with_pair(spins, i, j, si, sj):
    out = spins.copy()
    out[i], out[j] = si, sj
    return out


# Remainder for two vacancies from direct energies of filled and empty sites.
for _ in range(20):
    spins = rng.choice([-1, 1], N)
    i, j = rng.choice(N, 2, replace=False)
    e = {(x, y): energy(with_pair(spins, i, j, x, y))[0]
         for x in (1, -1, 0) for y in (1, -1, 0)}
    remainder = e[0, 0] - (e[0, 1] + e[0, -1]) / 2 - (e[1, 0] + e[-1, 0]) / 2 \
        + (e[1, 1] + e[1, -1] + e[-1, 1] + e[-1, -1]) / 4
    empty = with_pair(spins, i, j, 0, 0)
    assert abs(energy(empty)[0] - linear_ternary(empty) - remainder) < 1e-9

# Convention for s on a vacancy: fit eight energies, predict the ninth.
pure = np.ones(N, int)


def fitted_divacancy(vacancy_value):
    def row(x, y):
        f = [np.array([1.0, vacancy_value if s == 0 else s, float(s == 0)])
             for s in (x, y)]
        return np.kron(f[0], f[1])[:8]
    states = [st for st in product((1, -1, 0), repeat=2) if st != (0, 0)]
    known = [energy(with_pair(pure, 0, 1, *st))[0] for st in states]
    return row(0, 0) @ np.linalg.solve(np.array([row(*st) for st in states]), known)


pure_ref = 2 * vac_energy[0] - host_energy[0]
divac_mean, divac_a = fitted_divacancy(0.0), fitted_divacancy(1.0)
assert abs(divac_mean - linear_ternary(with_pair(pure, 0, 1, 0, 0))) < 1e-9
assert abs(divac_a - pure_ref) < 1e-9

# Hop of an atom from site 1 to the vacancy at site 0.
background = all_spins(N - 2)
zero = np.zeros(len(background), int)
hop_coef, hop_values, asymmetry = {}, {}, {}
for s in (1, -1):
    initial = energy(np.column_stack([zero, zero + s, background]))
    final = energy(np.column_stack([zero + s, zero, background]))
    active = energy(np.column_stack([zero, zero, background]), [0.0, 0.5], s)
    hop_values[s] = active - (initial + final) / 2
    hop_coef[s] = project(hop_values[s])
    one_way = project(active - initial)
    for k in bond_ops:
        assert np.abs(hop_coef[s][moved[k][:n_hop]] - hop_coef[s]).max() < 1e-10
    odd = one_way - one_way[moved[swap][:n_hop]]
    assert np.abs(odd - project(final - initial)).max() < 1e-10
    asymmetry[s] = np.abs(odd).max()
assert asymmetry[1] > 1e-3

# Barriers on other bonds from orbit coefficients and the ternary end energies.
error_hop = 0.0
for _ in range(20):
    k, s = rng.integers(len(space_ops)), int(rng.choice([-1, 1]))
    (m, t), p = space_ops[k], perms[k]
    spins = rng.choice([-1, 1], N)
    start = with_pair(spins, p[0], p[1], 0, s)
    end = with_pair(spins, p[0], p[1], s, 0)
    saddle = with_pair(spins, p[0], p[1], 0, 0)
    centre = (np.array([0.0, 0.5]) @ m + t) % SIDE
    direct = energy(saddle, centre, s)[0] - energy(start)[0]
    model = hop_coef[s][hop_label] @ cluster_products(spins[p[2:]]) \
        + (linear_ternary(end) - linear_ternary(start)) / 2
    error_hop = max(error_hop, abs(direct - model))
assert error_hop < 1e-9

# Truncation by cluster size, and least squares on shell sums.
def truncated(coef, largest):
    return np.where(size[:coef.size] <= largest, coef, 0.0)


def rms_error(values, coef, largest):
    kept = project(truncated(coef, largest)) * coef.size
    direct = np.sqrt(np.mean((values - kept)**2))
    dropped = np.sqrt(np.sum(coef[size[:coef.size] > largest]**2))
    assert abs(direct - dropped) < 1e-9
    return direct


nearest = distances(SITES.astype(float))[0].min(-1) / SPACING
shells = [np.flatnonzero(np.isclose(nearest, d)) for d in (1, np.sqrt(3), 2)]
shell_coef = [local_coef[int(weight[sh[0]])] for sh in shells]
design = np.column_stack([np.ones(n_local)]
                         + [around[:, sh - 1].sum(1) for sh in shells])
fit = np.linalg.lstsq(design, local_energy, rcond=None)[0]
assert np.allclose(fit, [local_coef[0]] + shell_coef, atol=1e-9)


# Orbits of k-site clusters near a vacancy and near a hop in fcc.
def fcc_orbits(points, mats, k):
    index = {tuple(x): n for n, x in enumerate(points)}
    acts = [[index[tuple(int(v) for v in m @ np.array(x))] for x in points]
            for m in mats]
    found = {}
    for c in combinations(range(len(points)), k):
        rep = min(tuple(sorted(p[x] for x in c)) for p in acts)
        found[rep] = found.get(rep, 0) + 1
    fixed = 0
    for p in acts:
        poly, seen = np.array([1]), set()
        for x in range(len(points)):
            length = 0
            while x not in seen:
                seen.add(x)
                x, length = p[x], length + 1
            if length:
                factor = np.zeros(length + 1, int)
                factor[0] = factor[-1] = 1
                poly = np.convolve(poly, factor)
        fixed += int(poly[k])
    assert fixed == len(found) * len(acts)
    return sorted(found.values())


cubic = [np.diag(sg) @ np.eye(3, dtype=int)[list(pm)]
         for sg in product((1, -1), repeat=3) for pm in permutations(range(3))]
neighbours = [x for x in product((-1, 0, 1), repeat=3) if sum(map(abs, x)) == 2]
bond = np.array([1, 1, 0])
hop_group = [m for m in cubic if abs(int((m @ bond) @ bond)) == 2]
near_hop = {x for x in neighbours} | {tuple(int(v) for v in np.array(x) + bond)
                                      for x in neighbours}
near_hop -= {(0, 0, 0), (1, 1, 0)}
near_hop = sorted(tuple(int(v) for v in 2 * np.array(x) - bond) for x in near_hop)
fcc_vac = [fcc_orbits(neighbours, cubic, k) for k in (1, 2, 3)]
fcc_hop = [fcc_orbits(near_hop, hop_group, k) for k in (1, 2, 3)]

# Worked configuration: alternating A and B rows with one B antisite.
rows = np.where(SITES[:, 0] % 2 == 0, 1, -1)
rows[2] = -1
start, end = with_pair(rows, 0, 1, 0, 1), with_pair(rows, 0, 1, 1, 0)
saddle = with_pair(rows, 0, 1, 0, 0)
e_start, e_end = energy(start)[0], energy(end)[0]
e_saddle = energy(saddle, [0.0, 0.5], 1)[0]
host_part = host_sym @ cluster_products(start)
products_local = cluster_products(start[1:])
products_hop = cluster_products(rows[2:])
local_full = local_sym @ products_local
kra = e_saddle - (e_start + e_end) / 2
assert abs(host_part + local_full - e_start) < 1e-9
assert abs(hop_coef[1] @ products_hop - kra) < 1e-9

print(f"spacing {SPACING} angstrom; decay p {P_DECAY}, q {Q_DECAY}")
print("repulsion strengths (eV):", REP)
print("bonding strengths (eV):", HOP)
print("group orders: cell, site, bond, directed bond:", len(space_ops),
      len(site_ops), len(bond_ops), len(directed_ops))
print("local orbits, all sizes:", len(local_counts),
      "from clusters:", n_local)
print("one-vacancy ternary orbits:", len(ternary_counts))
print("hop orbits, bond / directed:", len(np.unique(hop_label)),
      len(np.unique(directed_label)))
print(f"max error, one vacancy: {error_one:.1e} eV; barriers: {error_hop:.1e} eV")
print(f"host nearest-pair coefficient: {host_coef[int(weight[0]+weight[1])]:.5f} eV")
print(f"local constant L0: {local_coef[0]:.5f} eV")
for n, (sh, c) in enumerate(zip(shells, shell_coef), 1):
    print(f"shell {n}: {len(sh)} sites at {nearest[sh[0]]*SPACING:.3f} angstrom,"
          f" L = {c:.5f} eV")
print(f"local energy, standard deviation: {local_energy.std():.5f} eV")
for n in (1, 2, 3):
    used = len(np.unique(local_label[size[:n_local] <= n]))
    print(f"local, up to {n} sites: {used} orbits,"
          f" rms error {rms_error(local_energy, local_coef, n):.5f} eV")
print(f"pure A vacancy formation: {vac_energy[0]-host_energy[0]*(N-1)/N:.4f} eV")
print(f"pure A pair, linear, s(V)=0: {divac_mean:.4f} eV; s(V)=1: {divac_a:.4f} eV")
for name, j in (("1st", 1), ("2nd", 5), ("3rd", 2)):
    empty = with_pair(pure, 0, j, 0, 0)
    exact = energy(empty)[0]
    print(f"{name}-shell vacancy pair in A: E {exact:.4f}, E-linear s(V)=0"
          f" {exact-linear_ternary(empty):.4f}, s(V)=1 {exact-pure_ref:.4f} eV")
for s, name in ((1, "A"), (-1, "B")):
    c = hop_coef[s]
    print(f"K of {name}: constant {c[0]:.4f}, gate site {c[int(weight[4])]:.4f},"
          f" in-line site {c[int(weight[2])]:.4f} eV")
    print(f"K of {name}: std {hop_values[s].std():.4f}, rms error to 1, 2 sites"
          f" {rms_error(hop_values[s], c, 1):.4f}, {rms_error(hop_values[s], c, 2):.4f} eV")
    print(f"one-way {name} barrier, largest coefficient change on reversal:"
          f" {asymmetry[s]:.4f} eV")
print("fcc vacancy, 12 sites, group order", len(cubic), "orbits of 1,2,3 sites:",
      [len(x) for x in fcc_vac], "pair orbit sizes:", fcc_vac[1])
print("fcc hop,", len(near_hop), "sites, group order", len(hop_group),
      "orbits of 1,2,3 sites:", [len(x) for x in fcc_hop],
      "point orbit sizes:", fcc_hop[0])
print("example rows (A=1, B=-1, V=0):", start.reshape(SIDE, SIDE).tolist())
print("example shell sums of s:", [int(start[sh].sum()) for sh in shells])
print(f"example host part: {host_part:.4f} eV; local part: {local_full:.4f} eV")
print("example local part to 1, 2, 3 sites (eV):",
      [round(float(truncated(local_coef, n) @ products_local), 4) for n in (1, 2, 3)])
print(f"example energies: initial {e_start:.4f}, final {e_end:.4f},"
      f" activated {e_saddle:.4f} eV")
print(f"example K: {kra:.4f} eV; to 1, 2 sites (eV):",
      [round(float(truncated(hop_coef[1], n) @ products_hop), 4) for n in (1, 2)])
print(f"example barriers: forward {e_saddle-e_start:.4f} eV,"
      f" backward {e_saddle-e_end:.4f} eV")
print(f"forward barrier in atomic units: {(e_saddle-e_start)/HARTREE:.5f} hartree")
print("verified")
```

Printed output:

```
spacing 2.8 angstrom; decay p 10.0, q 2.5
repulsion strengths (eV): {'AA': 0.12, 'AB': 0.15, 'BB': 0.16}
bonding strengths (eV): {'AA': 1.2, 'AB': 1.5, 'BB': 1.6}
group orders: cell, site, bond, directed bond: 192 12 4 2
local orbits, all sizes: 3036 from clusters: 32768
one-vacancy ternary orbits: 3036
hop orbits, bond / directed: 4320 8320
max error, one vacancy: 1.8e-13 eV; barriers: 3.8e-14 eV
host nearest-pair coefficient: 0.03121 eV
local constant L0: 3.76710 eV
shell 1: 6 sites at 2.800 angstrom, L = -0.03225 eV
shell 2: 6 sites at 4.850 angstrom, L = 0.00642 eV
shell 3: 3 sites at 5.600 angstrom, L = 0.00734 eV
local energy, standard deviation: 0.08237 eV
local, up to 1 sites: 4 orbits, rms error 0.01167 eV
local, up to 2 sites: 18 orbits, rms error 0.00127 eV
local, up to 3 sites: 68 orbits, rms error 0.00012 eV
pure A vacancy formation: 0.8369 eV
pure A pair, linear, s(V)=0: -29.9929 eV; s(V)=1: -30.0651 eV
1st-shell vacancy pair in A: E -30.2741, E-linear s(V)=0 -0.2812, s(V)=1 -0.2090 eV
2nd-shell vacancy pair in A: E -30.0228, E-linear s(V)=0 0.0664, s(V)=1 0.0423 eV
3rd-shell vacancy pair in A: E -30.0156, E-linear s(V)=0 0.0761, s(V)=1 0.0495 eV
K of A: constant 0.8805, gate site 0.0200, in-line site -0.0265 eV
K of A: std 0.0627, rms error to 1, 2 sites 0.0062, 0.0005 eV
one-way A barrier, largest coefficient change on reversal: 0.0714 eV
K of B: constant 1.0285, gate site -0.0014, in-line site -0.0001 eV
K of B: std 0.0140, rms error to 1, 2 sites 0.0070, 0.0007 eV
one-way B barrier, largest coefficient change on reversal: 0.0078 eV
fcc vacancy, 12 sites, group order 48 orbits of 1,2,3 sites: [1, 4, 9] pair orbit sizes: [6, 12, 24, 24]
fcc hop, 18 sites, group order 8 orbits of 1,2,3 sites: [4, 29, 117] point orbit sizes: [2, 4, 4, 8]
example rows (A=1, B=-1, V=0): [[0, 1, -1, 1], [-1, -1, -1, -1], [1, 1, 1, 1], [-1, -1, -1, -1]]
example shell sums of s: [-2, -2, 1]
example host part: -45.3768 eV; local part: 3.8063 eV
example local part to 1, 2, 3 sites (eV): [3.8261, 3.8029, 3.8065]
example energies: initial -41.5705, final -41.4241, activated -40.5828 eV
example K: 0.9145 eV; to 1, 2 sites (eV): [0.9128, 0.9144]
example barriers: forward 0.9877 eV, backward 0.8413 eV
forward barrier in atomic units: 0.03630 hartree
verified
```
